# Two Derivations of the Leading Kondo Temperature of a Magnetic Impurity: a program that tests the result

```python
"""
Result under test: for H = J S.s (J > 0, s = c^dagger sigma c / 2 at the
impurity site), a flat band from -D to D with density rho per spin, and
g = rho*J << 1, the leading Kondo scale is k_B T_K = D exp(-1/g).

Symbols: S impurity spin; D half-bandwidth; J exchange; rho density of states
per spin per site; g dimensionless exchange; lam logarithmic discretization
ratio of the numerical renormalization group (NRG); T* an NRG crossover scale
proportional to T_K at weak coupling.
"""
import numpy as np
from scipy.constants import k as boltzmann, e as charge
from scipy.integrate import solve_ivp
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq

KB = boltzmann / charge  # eV/K
PAULI = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex)]


def spin_matrices(S):
    m = np.arange(S, -S - 0.5, -1.0)
    raising = np.diag(np.sqrt(S * (S + 1) - m[1:] * (m[1:] + 1)), 1)
    return [(raising + raising.T) / 2, (raising - raising.T) / 2j, np.diag(m)]


# ---- Exact many-electron test of removing one upper and one lower level ----
def annihilators(modes):
    lower, sign = np.array([[0., 1.], [0., 0.]]), np.diag([1., -1.])
    result = []
    for i in range(modes):
        op = np.eye(1)
        for n in range(modes):
            factor = sign if n < i else lower if n == i else np.eye(2)
            op = np.kron(op, factor)
        result.append(op)
    return result


C = annihilators(6)  # three orbitals, two spins
OCC = [c.T @ c for c in C]
COUNT = np.rint(np.diag(sum(OCC))).astype(int)
LOCAL = [sum(C[s::2]) for s in (0, 1)]
ELECTRON_SPIN = [0.5 * sum(p[s, t] * LOCAL[s].T @ LOCAL[t]
                           for s in (0, 1) for t in (0, 1)) for p in PAULI]


def exact_levels(S, upper, lower, j, electrons):
    """Orbitals at 0, +upper and -lower, all coupled to the impurity spin."""
    idx = np.flatnonzero(COUNT == electrons)
    pick = np.ix_(idx, idx)
    energies = [0.0, upper, -lower]
    band = sum(energies[i // 2] * OCC[i] for i in range(6))[pick]
    ham = np.kron(np.eye(int(2 * S + 1)), band).astype(complex)
    for a, b in zip(spin_matrices(S), ELECTRON_SPIN):
        ham += j * np.kron(a, b[pick])
    return np.linalg.eigvalsh(ham)


j_small = 0.004
shell_rows, shell_error, potential_error = [], 0.0, 0.0
for S in (0.5, 1.0, 1.5, 2.0):
    for upper, lower in ((1.0, 1.0), (1.0, 1.7), (1.0, 6.0)):
        low_count = int(2 * (2 * S + 1))
        width = []
        charge_shift = []
        for j in (j_small, -j_small):
            E = exact_levels(S, upper, lower, j, 3)
            width.append(E[low_count - 1] - E[0])
            charge_shift.append(exact_levels(S, upper, lower, j, 4)[0]
                                - exact_levels(S, upper, lower, j, 2)[0])
        measured = (width[0] - width[1]) / (2 * j_small**2 * (S + 0.5))
        expected = (1 / upper + 1 / lower) / 2
        shell_error = max(shell_error, abs(measured - expected))
        pot = np.mean(charge_shift) / (2 * j_small**2)
        pot_expected = -S * (S + 1) * (1 / upper - 1 / lower) / 4
        potential_error = max(potential_error, abs(pot - pot_expected))
        if S in (0.5, 2.0) and lower < 2:
            shell_rows.append((S, lower, measured, expected))
# remaining error is of fourth order in the exchange, relative size j^2
assert shell_error < 2e-3, shell_error
assert potential_error < 2e-3, potential_error

# ---- Example, integrated flow and its invariant ----------------------------
D, rho, J = 5.0, 0.1, 1.3  # eV, 1/eV, eV
g_example = rho * J
TK_eV = D * np.exp(-1 / g_example)
TK = TK_eV / KB
T_use = 350.0
flow_length = np.log(D / (KB * T_use))
flow = solve_ivp(lambda length, coupling: rho * coupling**2,
                 (0, flow_length), [J], rtol=1e-10, atol=1e-12,
                 t_eval=np.linspace(0, flow_length, 6))
assert flow.success
invariants = D * np.exp(-flow.t - 1 / (rho * flow.y[0]))
assert np.max(abs(invariants / TK_eV - 1)) < 1e-6
g_use = rho * flow.y[0, -1]
assert abs(g_use * np.log(T_use / TK) - 1) < 1e-6

# ---- NRG -------------------------------------------------------------------
LAM = 3.0
A_LAM = 0.5 * np.log(LAM) * (LAM + 1) / (LAM - 1)
HALF = (1 + 1 / LAM) / 2


def reduced_hop(n):
    return ((1 - LAM**(-n - 1))
            / np.sqrt((1 - LAM**(-2*n - 1)) * (1 - LAM**(-2*n - 3))))


def energy_unit(n):
    return HALF * LAM**(-(n - 1) / 2)


# Tridiagonalize the discretized band directly to test the chain hoppings.
powers = LAM**(-np.arange(35.0))
star = np.concatenate([HALF * powers, -HALF * powers])
weights = np.tile((1 - 1 / LAM) / 2 * powers, 2)
vectors = [np.sqrt(weights / weights.sum())]
for n in range(6):
    v = star * vectors[-1]
    for repeat in range(2):
        for old in vectors:
            v = v - old * (old @ v)
    hop = np.linalg.norm(v)
    assert abs(hop / (reduced_hop(n) * HALF * LAM**(-n / 2)) - 1) < 1e-7
    vectors.append(v / hop)

CREATE = [np.zeros((4, 4)), np.zeros((4, 4))]  # states: 0, up, down, both
CREATE[0][1, 0] = CREATE[0][3, 2] = 1
CREATE[1][2, 0] = 1
CREATE[1][3, 1] = -1
SITE_N = np.array([0, 1, 1, 2])
SITE_M = np.array([0, 1, -1, 0])


def nrg_gaps(g, keep, last_site, stop=True):
    """Rescaled charge gap on even-length chains; D = 1 and rho = 1/2."""
    exchange = 2 * g * A_LAM
    h = np.zeros((8, 8), complex)
    for p, imp in zip(PAULI, spin_matrices(0.5)):
        site = 0.5 * sum(p[s, t] * CREATE[s] @ CREATE[t].T
                         for s in (0, 1) for t in (0, 1))
        h += exchange / energy_unit(0) * np.kron(imp, site)
    h = h.real
    number = np.tile(SITE_N, 2)
    twice_sz = np.add.outer([1, -1], SITE_M).ravel()
    edge = [np.kron(np.eye(2), c) for c in CREATE]
    sites, gaps = [], []
    for n in range(last_site):
        parity = 1.0 - 2.0 * (number % 2)
        hop = sum(np.kron(edge[s] * parity[None, :], CREATE[s].T)
                  for s in (0, 1))
        ham = np.sqrt(LAM) * np.kron(h, np.eye(4))
        ham += reduced_hop(n) * (hop + hop.T)
        new_n = np.add.outer(number, SITE_N).ravel()
        new_m = np.add.outer(twice_sz, SITE_M).ravel()
        keys = 1000 * new_n + new_m
        energy, U, lowest = np.zeros(len(keys)), np.zeros(ham.shape), {}
        for key in np.unique(keys):
            idx = np.flatnonzero(keys == key)
            pick = np.ix_(idx, idx)
            energy[idx], U[pick] = np.linalg.eigh(ham[pick])
            lowest[int(key)] = energy[idx[0]]
        order = np.argsort(energy, kind="stable")
        sorted_e = energy[order]
        count = min(keep, len(order))
        while count < len(order) and sorted_e[count] - sorted_e[count-1] < 1e-7:
            count += 1
        order = order[:count]
        U = U[:, order]
        U3 = U.reshape(len(number), 4, count)
        edge = [U.T @ (parity[:, None, None] * np.matmul(c, U3)
                       ).reshape(-1, count) for c in CREATE]
        h = np.diag(energy[order] - sorted_e[0])
        number, twice_sz = new_n[order], new_m[order]
        site_index = n + 1
        if site_index % 2:
            neutral = lowest[1000 * (site_index + 1) + 1]
            charged = lowest[1000 * (site_index + 2)]
            sites.append(site_index)
            gaps.append(charged - neutral)
            if stop and gaps[-1] < 0.1:
                break
    return np.array(sites), np.array(gaps)


def crossover_scale(g, keep):
    sites, gaps = nrg_gaps(g, keep, 45)
    crossing = [i for i in range(len(gaps) - 1)
                if gaps[i] > 0.4 >= gaps[i + 1]]
    assert crossing, "no screening crossover found"
    i = crossing[-1]
    start = max(0, i - 3)
    curve = CubicSpline(sites[start:], gaps[start:] - 0.4)
    return energy_unit(brentq(curve, sites[i], sites[i + 1]))


KEEP, KEEP_LESS = 180, 120
g_values = np.array([0.20, g_example, 0.10, 0.07])
T_star = np.array([crossover_scale(g, KEEP) for g in g_values])
inverse_g, log_T = 1 / g_values, np.log(T_star)
local_slopes = np.diff(log_T) / np.diff(inverse_g)
raw_slope = (log_T[-1] - log_T[0]) / (inverse_g[-1] - inverse_g[0])
log_corrected = log_T - 0.5 * np.log(g_values)
corrected_slope = ((log_corrected[-1] - log_corrected[0])
                   / (inverse_g[-1] - inverse_g[0]))
# a logarithmic term in ln T* shifts the slope from its asymptotic -1 by order g
assert abs(local_slopes[-1] + 1) < 0.12, local_slopes
assert abs(local_slopes[-1] + 1) < abs(local_slopes[0] + 1), local_slopes
assert abs(corrected_slope + 1) < abs(raw_slope + 1)
assert abs(corrected_slope + 1) < 0.06, corrected_slope
keep_shift = np.log(crossover_scale(g_example, KEEP_LESS) / T_star[1])
assert abs(keep_shift) < 0.2, keep_shift


def free_gap(last_site):
    hops = [reduced_hop(n) * HALF * LAM**(-n / 2) for n in range(last_site)]
    levels = np.linalg.eigvalsh(np.diag(hops, 1) + np.diag(hops, -1))
    return np.min(levels[levels > 0]) / energy_unit(last_site)


ferro_sites, ferro_gaps = nrg_gaps(-0.15, KEEP, 21, stop=False)
ferro_deviation = [abs(ferro_gaps[list(ferro_sites).index(n)] - free_gap(n))
                   for n in (9, 21)]
assert ferro_deviation[1] < 0.85 * ferro_deviation[0], ferro_deviation

# ---- Neglected effects in the example --------------------------------------
V = 1.0  # eV, ordinary potential scattering
levels = 800
band = D * (2 * (np.arange(levels) + 0.5) / levels - 1)
site_density = 1 / (2 * D)
assert abs(site_density - rho) < 1e-12
E, psi = np.linalg.eigh(np.diag(band) + V / levels)
middle = np.argmin(abs(E))
local_weight = psi[:, middle].sum()**2 / levels
rho_measured = local_weight / ((E[middle + 1] - E[middle - 1]) / 2)
rho_V = rho / (1 + (np.pi * rho * V)**2)
assert abs(rho_measured / rho_V - 1) < 0.01
TK_potential = D * np.exp(-1 / (J * rho_V)) / KB
TK_root = np.sqrt(g_example) * TK
TK_J_up = D * np.exp(-1 / (1.1 * g_example)) / KB
TK_J_down = D * np.exp(-1 / (0.9 * g_example)) / KB
atom_density, edge_nm = 85.0, 10.0  # 1/nm^3, nm
spacing_K = 1 / (rho * atom_density * edge_nm**3) / KB
critical_edge = (1 / (rho * atom_density * TK_eV))**(1 / 3)

# ---- Output ----------------------------------------------------------------
print("Shell removal: j^2 coefficient, upper level at 1 (model units)")
for S, lower, measured, expected in shell_rows:
    print(f" S={S:.1f}, lower=-{lower:.1f}: exact {measured:.5f},"
          f" formula {expected:.5f}")
print(f"Largest exchange coefficient error: {shell_error:.1e}")
print(f"Largest potential coefficient error: {potential_error:.1e}")
print(f"Half-bandwidth D: {D:.2f} eV")
print(f"Density rho: {rho:.3f} per eV per spin per site")
print(f"Exchange J: {J:.2f} eV")
print(f"g = rho J: {g_example:.3f}; 1/g: {1/g_example:.3f}")
print(f"exp(-1/g): {np.exp(-1/g_example):.4e}")
print(f"Leading T_K: {TK:.2f} K")
print(f"Leading k_B T_K: {1000*TK_eV:.3f} meV")
print(f"Temperature at which leading-order running g is 1: {np.e*TK:.1f} K")
print(f"Use temperature: {T_use:.0f} K; leading-order running g: {g_use:.3f}")
print(f"T_K for J raised 10%: {TK_J_up:.2f} K")
print(f"T_K for J lowered 10%: {TK_J_down:.2f} K")
print(f"NRG: Lambda {LAM:.1f}, A {A_LAM:.4f}, kept states {KEEP}")
print("NRG scale T* and leading formula, both divided by D")
for g, T in zip(g_values, T_star):
    leading = np.exp(-1 / g)
    print(f" g={g:.2f}: T*={T:.3e}, formula={leading:.3e},"
          f" ratio={T/leading:.3f}")
print("Local slopes d ln T*/d(1/g): "
      + ", ".join(f"{s:.3f}" for s in local_slopes))
print(f"Overall slope: {raw_slope:.3f}")
print(f"Overall slope after removing sqrt(g): {corrected_slope:.3f}")
print(f"Shift of ln T*, {KEEP_LESS} instead of {KEEP} states:"
      f" {keep_shift:.4f}")
print("Ferromagnetic g=-0.15, distance from free-moment gap:")
print(f" site 9: {ferro_deviation[0]:.4f}; site 21: {ferro_deviation[1]:.4f}")
print(f"T_K with factor sqrt(g): {TK_root:.2f} K")
print(f"Potential V: {V:.2f} eV; local rho: {rho_V:.5f} per eV")
print(f" local rho by diagonalization: {rho_measured:.5f} per eV")
print(f"T_K with only the Fermi-level density changed by V, cutoff D kept: {TK_potential:.2f} K")
print(f"Atom density: {atom_density:.0f} per nm^3")
print(f"Mean spacing per state, irregular grain with the volume of a {edge_nm:.0f} nm cube: {spacing_K:.3f} K")
print(f"Cube root of irregular grain volume where mean spacing equals k_B T_K: {critical_edge:.2f} nm")
print("finished without a failed check")
```

Output:

```
Shell removal: j^2 coefficient, upper level at 1 (model units)
 S=0.5, lower=-1.0: exact 0.99997, formula 1.00000
 S=0.5, lower=-1.7: exact 0.79410, formula 0.79412
 S=2.0, lower=-1.0: exact 0.99984, formula 1.00000
 S=2.0, lower=-1.7: exact 0.79404, formula 0.79412
Largest exchange coefficient error: 1.6e-04
Largest potential coefficient error: 6.7e-06
Half-bandwidth D: 5.00 eV
Density rho: 0.100 per eV per spin per site
Exchange J: 1.30 eV
g = rho J: 0.130; 1/g: 7.692
exp(-1/g): 4.5632e-04
Leading T_K: 26.48 K
Leading k_B T_K: 2.282 meV
Temperature at which leading-order running g is 1: 72.0 K
Use temperature: 350 K; leading-order running g: 0.387
T_K for J raised 10%: 53.28 K
T_K for J lowered 10%: 11.26 K
NRG: Lambda 3.0, A 1.0986, kept states 180
NRG scale T* and leading formula, both divided by D
 g=0.20: T*=6.955e-02, formula=6.738e-03, ratio=10.322
 g=0.13: T*=3.299e-03, formula=4.563e-04, ratio=7.229
 g=0.10: T*=2.699e-04, formula=4.540e-05, ratio=5.946
 g=0.07: T*=2.914e-06, formula=6.249e-07, ratio=4.663
Local slopes d ln T*/d(1/g): -1.132, -1.085, -1.057
Overall slope: -1.086
Overall slope after removing sqrt(g): -1.029
Shift of ln T*, 120 instead of 180 states: 0.0012
Ferromagnetic g=-0.15, distance from free-moment gap:
 site 9: 0.0347; site 21: 0.0220
T_K with factor sqrt(g): 9.55 K
Potential V: 1.00 eV; local rho: 0.09102 per eV
 local rho by diagonalization: 0.09098 per eV
T_K with only the Fermi-level density changed by V, cutoff D kept: 12.39 K
Atom density: 85 per nm^3
Mean spacing per state, irregular grain with the volume of a 10 nm cube: 1.365 K
Cube root of irregular grain volume where mean spacing equals k_B T_K: 3.72 nm
finished without a failed check
```
